# Phonon entropy flux and heat flux near local equilibrium: test program

```python
# Result under test: phonon entropy flux J_s = J/T + O(deviation^2), for any dispersion.
# J = sum(v*hbar*omega*n)/V, J_s = sum(v*s(n))/V,
# s(n) = kB*((1+n)*log(1+n) - n*log(n)); n0 is the Bose function at temperature T.
# omega: angular frequency, v: group velocity, n: occupation, V: volume.
# Example: rough silicon-like diamond lattice with nearest-neighbour springs,
# scattering rate B*omega^2*T + |v|/L, and a steady temperature gradient along x.
# Both scattering terms relax n towards n0. Real grain boundaries scatter mostly
# elastically, which can change the sign of the small J_s T/J - 1 in this example.
import numpy as np
import mpmath as mp
from scipy.constants import hbar, k as kB, e as charge, atomic_mass
from scipy.integrate import quad

T = 300.0                  # K
grain = 100e-9             # m
gradient = -1e8            # K/m
B = 4e-19                  # s/K
a = 0.54e-9                # m
mass = 28 * atomic_mass    # kg
alpha, beta = 55.0, 40.0   # N/m
cell_volume = a**3 / 4

signs = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]], float)
bonds = signs * a / 4
springs = beta * signs[:, :, None] * signs[:, None, :] + (alpha - beta) * np.eye(3)
primitive = a / 2 * np.array([[0, 1, 1], [1, 0, 1], [1, 1, 0]], float)
reciprocal = 2 * np.pi * np.linalg.inv(primitive).T


def entropy(n):
    return kB * ((1 + n) * np.log1p(n) - n * np.log(n))


def bose(omega, temp):
    return 1 / np.expm1(hbar * omega / (kB * temp))


def off_diagonal(phases):
    block = -np.einsum('nk,kij->nij', phases, springs) / mass
    matrix = np.zeros((len(phases), 6, 6), complex)
    matrix[:, :3, 3:] = block
    matrix[:, 3:, :3] = np.conj(np.swapaxes(block, 1, 2))
    return matrix


def bands(q):
    phases = np.exp(1j * q @ bonds.T)
    matrix = off_diagonal(phases) + 4 * alpha / mass * np.eye(6)
    squares, vectors = np.linalg.eigh(matrix)
    assert squares.min() > 0
    omega = np.sqrt(squares)
    velocity = []
    for axis in range(3):
        slope = off_diagonal(1j * bonds[:, axis] * phases)
        expect = np.sum(vectors.conj() * (slope @ vectors), axis=1).real
        velocity.append(expect / (2 * omega))
    return omega, np.array(velocity)


def mesh(N):
    # Generic offsets avoid symmetry-enforced degeneracies and q,-q pairs.
    grid = np.stack(np.meshgrid(*[np.arange(N)] * 3, indexing='ij'), -1)
    return (grid.reshape(-1, 3) + np.array([0.5, 0.3, 0.1])) / N @ reciprocal


class Crystal:
    def __init__(self, N):
        omega, velocity = bands(mesh(N))
        self.half_omega, self.half_vx = omega.ravel(), velocity[0].ravel()
        speed = np.sqrt((velocity**2).sum(axis=0)).ravel()
        # Time reversal supplies the modes at -q.
        self.omega = np.concatenate([self.half_omega, self.half_omega])
        self.vx = np.concatenate([self.half_vx, -self.half_vx])
        self.speed = np.concatenate([speed, speed])
        self.weight = 1 / (2 * N**3 * cell_volume)

    def total(self, values):
        return self.weight * np.sum(values)

    def lifetime(self, temp):
        return 1 / (B * self.omega**2 * temp + self.speed / grain)

    def bose_slope(self, temp):
        n0 = bose(self.omega, temp)
        return hbar * self.omega / (kB * temp**2) * n0 * (n0 + 1)

    def kappa(self, temp):
        return self.total(hbar * self.omega * self.vx**2
                          * self.lifetime(temp) * self.bose_slope(temp))

    def deviations(self, g):
        tau, slope = self.lifetime(T), self.bose_slope(T)
        n0 = bose(self.omega, T)
        x = hbar * self.omega / (kB * T)
        curvature = n0 * (n0 + 1) * x / T**2 * (x * (2 * n0 + 1) - 2)
        tau_slope = -B * self.omega**2 * tau**2
        kappa_slope = self.kappa(T + 0.25) - self.kappa(T - 0.25)
        kappa_slope /= 0.5
        bend = -kappa_slope / self.kappa(T) * g**2
        odd = -tau * self.vx * g * slope
        even = tau * self.vx**2 * (g**2 * (tau_slope * slope + tau * curvature)
                                   + bend * tau * slope)
        return n0, odd, even

    def fluxes(self, n):
        heat = self.total(self.vx * hbar * self.omega * n)
        return heat, self.total(self.vx * entropy(n))

    def mismatch(self, n):
        heat, entropy_flux = self.fluxes(n)
        return entropy_flux * T / heat - 1

    def predicted(self, g):
        n0, odd, even = self.deviations(g)
        heat = self.total(self.vx * hbar * self.omega * odd)
        third = kB * (1 + 2 * n0) / (n0 * (1 + n0))**2
        second = -kB / (n0 * (1 + n0))
        cubic = self.total(self.vx * third * odd**3 / 6) * T / heat
        cross = self.total(self.vx * second * odd * even) * T / heat
        return cubic, cross


# Entropy derivatives at the Bose occupation, by numerical differentiation.
mp.mp.dps = 40
x_test = mp.mpf('1.3')
n_test = 1 / mp.expm1(x_test)
mp_entropy = lambda n: (1 + n) * mp.log(1 + n) - n * mp.log(n)
expected = [x_test, -1 / (n_test * (1 + n_test)),
            (1 + 2 * n_test) / (n_test * (1 + n_test))**2]
for order, value in enumerate(expected, 1):
    assert abs(mp.diff(mp_entropy, n_test, order) / value - 1) < 1e-8

# One mode with a ten per cent excess occupation.
mode_energy = 0.030 * charge
x_mode = mode_energy / (kB * T)
n_mode = 1 / np.expm1(x_mode)
dn_mode = 0.1 * n_mode
ds_exact = (entropy(n_mode + dn_mode) - entropy(n_mode)) / kB
ds_linear = x_mode * dn_mode
ds_quadratic = -dn_mode**2 / (2 * n_mode * (1 + n_mode))
assert abs(ds_exact - ds_linear - ds_quadratic) < 0.1 * abs(ds_quadratic)

# Group velocities against frequency differences.
q_test = np.array([[0.21, 0.37, 0.11]]) * 2 * np.pi / a
for axis in range(3):
    step = np.zeros(3)
    step[axis] = 1e6
    difference = (bands(q_test + step)[0] - bands(q_test - step)[0]) / 2e6
    assert np.max(np.abs(difference - bands(q_test)[1][axis])) < 0.1

# Equilibrium flux for a gapped, non-reciprocal periodic dispersion (kB*T = 1).
angle = 2 * np.pi * np.arange(128) / 128
q1, q2 = np.meshgrid(angle, angle, indexing='ij')
w = (3 + np.sin(q1) + 0.4 * np.cos(2 * q1 + 0.5)
     + 0.5 * np.cos(q1 - q2) + 0.3 * np.sin(2 * q2))
w_slope = np.cos(q1) - 0.8 * np.sin(2 * q1 + 0.5) - 0.5 * np.sin(q1 - q2)
s_model = entropy(1 / np.expm1(w)) / kB
periodic_scale = np.mean(np.abs(w_slope) * s_model)
periodic_flux = np.mean(w_slope * s_model) / periodic_scale
control_flux = np.mean(w_slope * s_model * (1 + 0.3 * np.cos(q1))) / periodic_scale
assert abs(periodic_flux) < 1e-10 and abs(control_flux) > 1e-3

coarse, crystal = Crystal(16), Crystal(24)
s0_half = entropy(bose(crystal.half_omega, T))
lattice_flux = (np.sum(crystal.half_vx * s0_half)
                / np.sum(np.abs(crystal.half_vx) * s0_half))
assert abs(lattice_flux) < 1e-3

# General deviation with even and odd parts: J_s - J/T is quadratic in its size,
# so the relative mismatch J_s T/J - 1 is linear.
n0, odd, even = crystal.deviations(gradient)
shape = 1 + crystal.vx / np.max(np.abs(crystal.vx))
general = []
for size in (0.02, 0.002):
    change = size * n0 * shape
    heat, flow = crystal.fluxes(n0 + change)
    quadratic = -kB / 2 * crystal.total(crystal.vx * change**2 / (n0 * (1 + n0)))
    assert abs((flow - heat / T) / quadratic - 1) < 2 * size
    general.append((size, flow * T / heat - 1))

# Energy conservation of the second-order occupation.
tau = crystal.lifetime(T)
energy_rate = hbar * crystal.omega * even / tau
assert abs(np.sum(energy_rate)) < 1e-5 * np.sum(np.abs(energy_rate))

# Direct entropy flux against the leading mismatch for three gradients.
table = []
for factor in (0.25, 0.5, 1.0):
    g = factor * gradient
    n_ref, odd_g, even_g = crystal.deviations(g)
    assert np.min(n_ref + odd_g + even_g) > 0
    direct = crystal.mismatch(n_ref + odd_g + even_g)
    cubic, cross = crystal.predicted(g)
    assert abs(direct - cubic - cross) < 0.03 * (abs(cubic) + abs(cross))
    table.append((abs(g) * 1e-9, direct, cubic + cross))

heat, entropy_flux = crystal.fluxes(n0 + odd + even)
kappa = crystal.kappa(T)
kappa_shift = coarse.kappa(T) / kappa - 1
mismatch_shift = sum(coarse.predicted(gradient)) - (cubic + cross)
assert abs(kappa_shift) < 0.01
assert abs(mismatch_shift) < 0.05 * (abs(cubic) + abs(cross))

# Entropy production from collisions against heat flux times grad(1/T).


def production(scale):
    n = n0 + scale * odd
    collision = kB * np.log1p(1 / n) * (-scale * odd / tau)
    balance = -crystal.fluxes(n)[0] * scale * gradient / T**2
    return crystal.total(collision), balance


small_collision, small_balance = production(0.01)
assert abs(small_collision / small_balance - 1) < 1e-4
collision_rate, balance_rate = production(1.0)

# Sizes of effects outside the linear theorem or the chosen collision model.
capacity = crystal.total(hbar * crystal.omega * crystal.bose_slope(T))
temperature_shift = crystal.total(hbar * crystal.omega * even) / capacity
energy_T_mismatch = entropy_flux * (T + temperature_shift) / heat - 1
heat_weights = crystal.vx * hbar * crystal.omega * odd
mean_path = np.sum(heat_weights * crystal.speed * tau) / np.sum(heat_weights)
broadening = np.sum(heat_weights / (crystal.omega * tau)) / np.sum(heat_weights)
single = crystal.vx * crystal.bose_slope(T)
single *= heat / crystal.fluxes(n0 + single)[0]
assert np.min(n0 + single) > 0
single_mismatch = crystal.mismatch(n0 + single)
odd_mismatch = crystal.mismatch(n0 + odd)

# Linear isotropic phonons emitted by reservoirs, in reduced units.


def emitted(temp):
    occupation = lambda u: 1 / np.expm1(u / temp)
    entropy_part = quad(lambda u: u**2 * entropy(occupation(u)) / kB, 0, 60)[0]
    heat_part = quad(lambda u: u**3 * occupation(u), 0, 60)[0]
    return entropy_part, heat_part


one_s, one_h = emitted(1.0)
one_sided = one_s / one_h
assert abs(one_sided - 4 / 3) < 1e-6
delta = 0.2
hot, cold = emitted(1 + delta / 2), emitted(1 - delta / 2)
two_sided = (hot[0] - cold[0]) / (hot[1] - cold[1])
two_formula = (1 + delta**2 / 12) / (1 + delta**2 / 4)
assert abs(two_sided - two_formula) < 1e-6

print(f"temperature: {T:.0f} K")
print(f"grain size: {grain*1e9:.0f} nm")
print(f"temperature gradient dT/dx: {gradient*1e-9:.2f} K/nm")
print(f"lattice constant: {a*1e9:.2f} nm")
print(f"atomic mass: {mass/atomic_mass:.0f} u")
print(f"force constants alpha, beta: {alpha:.0f}, {beta:.0f} N/m")
print(f"scattering coefficient B: {B:.1e} s/K")
print(f"single mode energy: {mode_energy/charge*1e3:.0f} meV")
print(f"single mode energy/(kB T): {x_mode:.4f}")
print(f"single mode n0: {n_mode:.4f}")
print(f"single mode deviation: {dn_mode:.5f}")
print(f"single mode exact entropy change: {ds_exact:.6f} kB")
print(f"single mode linear term: {ds_linear:.6f} kB")
print(f"single mode quadratic term: {ds_quadratic:.6f} kB")
print(f"non-reciprocal equilibrium flux, relative: {periodic_flux:.1e}")
print(f"control with extra q-dependent weight, relative: {control_flux:.4f}")
print(f"lattice equilibrium flux, unpaired mesh, relative: {lattice_flux:.1e}")
print(f"highest mesh frequency: {crystal.omega.max()/(2e12*np.pi):.2f} THz")
print(f"highest mesh group speed: {crystal.speed.max()/1e3:.2f} km/s")
print(f"heat-weighted mean free path: {mean_path*1e9:.1f} nm")
print(f"model thermal conductivity: {kappa:.2f} W/(m K)")
print(f"conductivity shift, mesh 16 against 24: {100*kappa_shift:.3f} %")
print(f"largest |odd deviation|/n0: {np.max(np.abs(odd/n0)):.4f}")
print(f"largest |even deviation|/n0: {np.max(np.abs(even/n0)):.5f}")
print(f"heat flux J: {heat*1e-7:.4f} kW/cm2")
print(f"J/T: {heat/T*1e-7:.7f} kW/(cm2 K)")
print(f"entropy flux J_s: {entropy_flux*1e-7:.7f} kW/(cm2 K)")
for g, direct, formula in table:
    print(f"J_s T/J - 1 at {g:.3f} K/nm: direct {direct:.4e}, formula {formula:.4e}")
print(f"cubic part of mismatch at full gradient: {cubic:.4e}")
print(f"odd-even part of mismatch at full gradient: {cross:.4e}")
print(f"mismatch shift, mesh 16 minus 24: {mismatch_shift:.1e}")
for size, value in general:
    print(f"general deviation, size {size:.3f}: J_s T/J - 1 = {value:.4e}")
print(f"entropy production, collisions: {collision_rate*1e-6:.5e} W/(cm3 K)")
print(f"entropy production, J.grad(1/T): {balance_rate*1e-6:.5e} W/(cm3 K)")
print(f"energy temperature minus collision temperature: {temperature_shift:.5f} K")
print(f"J_s T/J - 1 using energy temperature: {energy_T_mismatch:.4e}")
print(f"heat-weighted broadening 1/(omega tau): {broadening:.4f}")
print(f"odd-only mismatch, mode-dependent lifetimes: {odd_mismatch:.4e}")
print(f"odd-only mismatch, one lifetime and same J: {single_mismatch:.4e}")
print(f"one-sided emission, J_s T/J: {one_sided:.6f}")
print(f"two reservoirs, Delta/T: {delta:.1f}")
print(f"two reservoirs, J_s T/J: {two_sided:.6f}")
print("checks complete")
```

Printed output:

```
temperature: 300 K
grain size: 100 nm
temperature gradient dT/dx: -0.10 K/nm
lattice constant: 0.54 nm
atomic mass: 28 u
force constants alpha, beta: 55, 40 N/m
scattering coefficient B: 4.0e-19 s/K
single mode energy: 30 meV
single mode energy/(kB T): 1.1605
single mode n0: 0.4563
single mode deviation: 0.04563
single mode exact entropy change: 0.051454 kB
single mode linear term: 0.052955 kB
single mode quadratic term: -0.001567 kB
non-reciprocal equilibrium flux, relative: -3.7e-17
control with extra q-dependent weight, relative: 0.1786
lattice equilibrium flux, unpaired mesh, relative: 4.2e-06
highest mesh frequency: 15.48 THz
highest mesh group speed: 7.32 km/s
heat-weighted mean free path: 33.9 nm
model thermal conductivity: 22.99 W/(m K)
conductivity shift, mesh 16 against 24: -0.119 %
largest |odd deviation|/n0: 0.0333
largest |even deviation|/n0: 0.00052
heat flux J: 229.8908 kW/cm2
J/T: 0.7663027 kW/(cm2 K)
entropy flux J_s: 0.7663193 kW/(cm2 K)
J_s T/J - 1 at 0.025 K/nm: direct 1.3569e-06, formula 1.3569e-06
J_s T/J - 1 at 0.050 K/nm: direct 5.4276e-06, formula 5.4275e-06
J_s T/J - 1 at 0.100 K/nm: direct 2.1711e-05, formula 2.1710e-05
cubic part of mismatch at full gradient: 4.0508e-05
odd-even part of mismatch at full gradient: -1.8798e-05
mismatch shift, mesh 16 minus 24: 3.0e-09
general deviation, size 0.020: J_s T/J - 1 = -1.2671e-02
general deviation, size 0.002: J_s T/J - 1 = -1.2850e-03
entropy production, collisions: 2.55467e+06 W/(cm3 K)
entropy production, J.grad(1/T): 2.55434e+06 W/(cm3 K)
energy temperature minus collision temperature: 0.00018 K
J_s T/J - 1 using energy temperature: 2.2297e-05
heat-weighted broadening 1/(omega tau): 0.0055
odd-only mismatch, mode-dependent lifetimes: 4.0517e-05
odd-only mismatch, one lifetime and same J: 1.3728e-05
one-sided emission, J_s T/J: 1.333333
two reservoirs, Delta/T: 0.2
two reservoirs, J_s T/J: 0.993399
checks complete
```
